\section*{Fermi-Level Pinning by an Excess Deep Acceptor in Semi-Insulating GaN}

\section{The result}

Let a semiconductor contain shallow donors of concentration $N_D$ and a larger concentration $N_A$ of a deep acceptor with level $E_A$ in the gap. The donors give their electrons to the acceptors and fill a fraction
\begin{equation}
r=\frac{N_D}{N_A},\qquad 0<r<1,
\end{equation}
of them. This fraction is called the compensated occupation ratio here. If free carriers and neutral donors are few compared with both $N_D$ and $N_A-N_D$, the Fermi level lies at
\begin{equation}
E_F-E_A=kT\ln\frac{g\,r}{1-r}=kT\ln\frac{g\,N_D}{N_A-N_D},
\label{main}
\end{equation}
where $g=Z_0/Z_-$ is the degeneracy of the neutral acceptor state divided by that of the ionised state.

An excess of acceptors is not sufficient for this. For a level far above the valence band, some donors must be present, since thermal excitation leaves such a level nearly empty and an empty level does not hold the Fermi level near itself. The pinning is also not rigid: $E_F$ moves with the logarithm of $r/(1-r)$, and it coincides with $E_A$ when $gr=1-r$, that is, at $r=1/(1+g)$.

\section{Model and conventions}

The crystal is uniform and in thermal equilibrium. Each acceptor is either neutral or singly negative, and acceptors do not interact. The level $E_A$ is the energy needed to place one electron on a neutral acceptor, on the same scale as $E_F$. The bands are parabolic, with edges $E_c$ and $E_v$. Concentrations are in cm$^{-3}$ and energies in eV or meV.

No other charged defects are included at first. If there are also shallow acceptors of concentration $N_s$, all of them ionised, they add a fixed negative charge. In the derivation below $N_D$ is then replaced by $N_D-N_s$ wherever it stands for the charge to be balanced, and this difference must be positive.

\section{Occupation of the deep acceptor}

A single acceptor exchanges electrons with a reservoir of chemical potential $E_F$. Its neutral charge state has $Z_0$ microstates, each of weight 1. Its ionised state has $Z_-$ microstates with one more electron and energy $E_A$, each of weight $e^{(E_F-E_A)/kT}$. The probability $f$ of finding the acceptor ionised is therefore
\begin{equation}
f=\frac{Z_-e^{(E_F-E_A)/kT}}{Z_0+Z_-e^{(E_F-E_A)/kT}}
=\frac{1}{1+g\,e^{(E_A-E_F)/kT}},
\label{occ}
\end{equation}
where numerator and denominator were divided by the numerator. The ionised concentration is $N_A^-=N_Af$.

To invert this relation, take the reciprocal and subtract 1:
\begin{equation}
\frac{1-f}{f}=g\,e^{(E_A-E_F)/kT}
\quad\Longrightarrow\quad
E_F-E_A=kT\ln\frac{g f}{1-f}.
\label{inv}
\end{equation}
The factor $g$ stands in the numerator because a larger number of neutral microstates favours the neutral state. A higher Fermi level is then needed to keep the same fraction ionised.

The same relation follows at a fixed number of electrons, with only the temperature prescribed. Place $M$ electrons on $N$ acceptors. The number of microstates is
\begin{equation}
W(M)=\binom{N}{M}Z_0^{\,N-M}Z_-^{\,M},
\end{equation}
and the free energy is $F(M)=ME_A-kT\ln W(M)$. Two neighbouring ratios of $W$ are
\begin{equation}
\frac{W(M+1)}{W(M)}=\frac{N-M}{g(M+1)},\qquad
\frac{W(M)}{W(M-1)}=\frac{N-M+1}{gM}.
\end{equation}
The chemical potential is the change of $F$ per added electron. Taken as the symmetric difference $\mu=[F(M+1)-F(M-1)]/2$, it is
\begin{equation}
\mu-E_A=\frac{kT}{2}\ln\frac{g^2M(M+1)}{(N-M)(N-M+1)}.
\end{equation}
For $N\to\infty$ at fixed $M/N=f$, the added ones drop out and (\ref{inv}) is recovered. The logarithm in (\ref{main}) is thus the decrease of $\ln W$ per added electron. It combines the number of ways of distributing the electrons over the acceptors with the internal degeneracy of the two charge states.

\section{Charge neutrality}

Let $n$ and $p$ be the free electron and hole concentrations and $N_D^+$ the ionised donor concentration. Neutrality requires
\begin{equation}
n+N_A^-=p+N_D^+.
\label{neutral}
\end{equation}
As $E_F$ rises, $n$ and $N_A^-$ increase while $p$ and $N_D^+$ decrease. The left side minus the right side is therefore strictly increasing. It is negative for very low $E_F$, where holes dominate, and positive for very high $E_F$, where electrons dominate. There is one root.

Write $N_D^+=N_D-N_D^0$, with $N_D^0$ the concentration of neutral donors. Then
\begin{equation}
N_A^-=N_D+\delta,\qquad \delta=p-n-N_D^0,
\end{equation}
and division by $N_A$ gives $f=r+\delta/N_A$. Inserted in (\ref{inv}), this is still an exact statement within the model:
\begin{equation}
E_F-E_A=kT\ln\frac{g\,(r+\delta/N_A)}{1-r-\delta/N_A}.
\label{exact}
\end{equation}
It is implicit, since $\delta$ depends on $E_F$. When $\delta$ is negligible, $f=r$ and (\ref{main}) follows. Neutrality fixes how many acceptors are ionised, and the occupation law converts that fraction into a Fermi level.

\section{Size of the neglected terms}

The derivative of the logarithm in (\ref{inv}) is
\begin{equation}
\frac{d}{df}\ln\frac{gf}{1-f}=\frac1f+\frac1{1-f}=\frac{1}{f(1-f)}.
\label{der}
\end{equation}
Changing $f$ from $r$ to $r+\delta/N_A$ therefore shifts the Fermi level, to first order, by
\begin{equation}
\Delta E_F=kT\,\frac{\delta/N_A}{r(1-r)}
=kT\,\frac{\delta\,N_A}{N_D(N_A-N_D)},
\label{corr}
\end{equation}
with $\delta$ evaluated at the Fermi level (\ref{main}). Free electrons and neutral donors make $\delta$ negative and lower $E_F$, because they hold electrons that would otherwise sit on acceptors. Holes raise it.

A sufficient condition for (\ref{main}) is
\begin{equation}
n+p+N_D^0\ll \frac{N_D(N_A-N_D)}{N_A}.
\label{cond}
\end{equation}
The right side is small if there are few donors, and also if there are few acceptors left empty. Both a filled and an empty reserve are needed.

\section{How firmly the level is held}

At fixed $N_A$, equation (\ref{der}) with $f=r$ gives
\begin{equation}
\frac{dE_F}{d\ln N_D}=r\,\frac{dE_F}{dr}=\frac{kT}{1-r}.
\label{stiff}
\end{equation}
For $r\ll1$, a tenfold change of the donor concentration moves $E_F$ by $kT\ln10$, which is about 60 meV at 300 K. Near $r=1$ the response grows without limit in this approximation, because few empty acceptors remain to take up further electrons.

With respect to $r$ itself the response is $dE_F/dr=kT/[r(1-r)]$. It is smallest where $r(1-r)$ is largest, at $r=1/2$, and has the value $4kT$ there. The Fermi level is thus least sensitive to a given change of the filled fraction when the level is half filled, whatever the value of $g$.

\section{Worked example}

The following are round model parameters. The gap of 3.4 eV and the electron mass of $0.2\,m_e$ have the rough size of those of GaN; the hole mass is set to $1.0\,m_e$. The acceptor lies 0.6 eV and the donor 0.03 eV below $E_c$. The acceptor is a model centre with $Z_0=6$ and $Z_-=10$, so $g=0.6$, and the donor has degeneracy 2. With $N_A=1.0\times10^{17}$ and $N_D=2.0\times10^{16}$ cm$^{-3}$, the ratio is $r=0.2$. At $T=300$ K, $kT=25.85$ meV, and
\begin{equation}
\frac{gr}{1-r}=\frac{0.6\times0.2}{0.8}=0.15,\qquad \ln0.15=-1.897,
\end{equation}
\begin{equation}
E_F-E_A=-1.897\times25.85\ \text{meV}=-49.0\ \text{meV},
\end{equation}
or $-3.6$ mRy. The Fermi level is 0.649 eV below $E_c$. It lies below the acceptor level because $r=0.2$ is less than $1/(1+g)=0.625$.

The electron gas is dilute, so that $n=N_ce^{-(E_c-E_F)/kT}$, with $N_c$ the effective density of states of the conduction band. Substituting (\ref{main}) gives
\begin{equation}
n=N_c\,\frac{gr}{1-r}\,e^{-(E_c-E_A)/kT}.
\label{n}
\end{equation}
With $N_c=2.244\times10^{18}$ cm$^{-3}$ this is $2.244\times10^{18}\times0.15\times e^{-23.21}=2.80\times10^{7}$ cm$^{-3}$. An assumed mobility of 1000 cm$^2$/(V\,s) then gives a resistivity $1/(en\mu_n)=2.2\times10^{8}$ $\Omega$\,cm. The material is semi-insulating although it contains $2\times10^{16}$ donors per cm$^3$.

The terms left out can now be checked. Neutral donors amount to $1.6\times10^{6}$ cm$^{-3}$ and holes to about $10^{-27}$ cm$^{-3}$, so $\delta=-2.96\times10^{7}$ cm$^{-3}$. The right side of (\ref{cond}) is $1.6\times10^{16}$ cm$^{-3}$. Their ratio times $kT$ is the correction (\ref{corr}), $-4.8\times10^{-11}$ eV.

This was tested by solving (\ref{neutral}) numerically, with the band densities integrated over the Fermi--Dirac distribution. The root agrees with (\ref{main}) to better than $10^{-9}$ eV. At 600 K there are more free carriers, and the correction becomes measurable against the numerical root: (\ref{corr}) gives $-28.39$ $\mu$eV and the full solution $-28.38$ $\mu$eV. These differences measure the algebra and not the accuracy of the model. Doubling $g$, for instance, would move $E_F$ by $kT\ln2$, about 18 meV at 300 K. The Coulomb interaction between the randomly placed charged centres is also left out. Its scale $e^2N_A^{1/3}/(4\pi\varepsilon)$ is about 7 meV for a dielectric constant of 9.5; it shifts $E_F$ by a few meV at $r=0.2$ and by an amount of order 10 meV as $r$ approaches 1. The digits given here and in the table below belong to the non-interacting model.

Other filling ratios at 300 K give these offsets:
\begin{center}
\begin{tabular}{c|ccccc}
$r$ & 0.01 & 0.10 & 0.50 & 0.90 & 0.99\\
$E_F-E_A$ (meV) & $-132.0$ & $-70.0$ & $-13.2$ & $43.6$ & $105.6$
\end{tabular}
\end{center}
Between 1 and 99 per cent filling, $E_F$ moves by $2kT\ln99=238$ meV, a small part of the 3.4 eV gap. This is the quantitative sense in which the level is pinned. At half filling the offset is $kT\ln g$, a pure degeneracy effect.

The explicit count of microstates at $r=0.2$ gives $(\mu-E_A)/kT=-1.888$ for 200 acceptors and $-1.892$ for 400, against the limit $-1.897$. The deviation halves when the number of acceptors doubles, as expected from the ones added to $M$ and $N-M$.

\section{Too few donors}

Let $N_D=0$. Neutrality becomes $N_A^-=p-n$. Hardly any acceptors are ionised, so the 1 in the denominator of (\ref{occ}) can be dropped:
\begin{equation}
N_A^-\simeq\frac{N_A}{g}e^{(E_F-E_A)/kT},\qquad p=N_ve^{(E_v-E_F)/kT},
\label{dilute}
\end{equation}
with $N_v$ the effective density of states of the valence band. In this regime
\begin{equation}
\frac{n}{N_A^-}=\frac{gN_c}{N_A}\,e^{-(E_c-E_A)/kT},
\end{equation}
which is about $10^{-9}$ here, so $n$ may be dropped. Equating the two expressions in (\ref{dilute}) and collecting $E_F$ on one side,
\begin{equation}
e^{2E_F/kT}=\frac{gN_v}{N_A}\,e^{(E_v+E_A)/kT}
\;\Longrightarrow\;
E_F=\frac{E_v+E_A}{2}+\frac{kT}{2}\ln\frac{gN_v}{N_A}.
\end{equation}
The Fermi level falls to about halfway between the valence band and the acceptor. In the example it is 1.335 eV below $E_A$, and the numerical root agrees. The acceptors are present in the same number as before but do not pin $E_F$.

The crossover follows from the product of the two expressions in (\ref{dilute}), in which $E_F$ cancels:
\begin{equation}
p\,N_A^-=\frac{N_AN_v}{g}\,e^{-(E_A-E_v)/kT}\equiv p_0^2.
\end{equation}
Without donors $p=N_A^-=p_0$. With $p_0\ll N_D\ll N_A$, $N_A^-\simeq N_D$ and $p\simeq p_0^2/N_D$. As long as the holes also far outnumber the free electrons and neutral donors, $\delta\simeq p$, and (\ref{corr}) gives
\begin{equation}
\Delta E_F\simeq kT\left(\frac{p_0}{N_D}\right)^2.
\end{equation}
At $N_D=100\,p_0$ the predicted shift is $10^{-4}kT$, which the numerical root confirms. Formula (\ref{main}) thus requires $N_D\gg p_0$. In the example $p_0=6\times10^{-6}$ cm$^{-3}$, or about six holes per cubic metre, so this lower bound on $N_D$ is only formal. That is owed to the 2.8 eV between $E_A$ and $E_v$; for a level 0.5 eV above $E_v$ and otherwise the same parameters, $p_0$ is about $10^{14}$ cm$^{-3}$. For any realistic donor concentration well below $N_A$, (\ref{main}) applies to the example at 300 K, with $E_F$ sinking logarithmically as $r$ decreases.

\section{Too many donors}

As $r\to1$, (\ref{main}) diverges, but the actual Fermi level does not. At $N_D=N_A$, neutrality with negligible $p$ reads $N_A-N_A^-=n+N_D^0$. The right side is positive, so some acceptors remain empty and $f<1$. Condition (\ref{cond}) has failed, since its right side is zero.

For $N_D$ clearly above $N_A$ the acceptors are full. Setting $N_A^-=N_A$ and $p=0$ in (\ref{neutral}) gives
\begin{equation}
n+N_D^0=N_D-N_A.
\end{equation}
The surplus electrons are shared between the conduction band and the shallow donors. For $N_D=1.2\times10^{17}$ cm$^{-3}$ the numerical solution has $n=1.51\times10^{16}$ and $N_D^0=0.49\times10^{16}$ cm$^{-3}$, whose sum is the surplus of $2.0\times10^{16}$ cm$^{-3}$. The Fermi level is now 0.129 eV below $E_c$ instead of 0.649 eV. A sixfold increase of the donor concentration has raised $n$ by a factor of about $5\times10^{8}$. In uniform material, semi-insulating behaviour therefore requires $N_A$ to exceed the net donor concentration $N_D-N_s$, with a margin for its variations. The condition is not a local one: a region with surplus donors that is thin compared with its depletion width loses its electrons to empty acceptors nearby. For a dielectric constant of 9.5, a slab with $N_D=1.2\times10^{17}$ cm$^{-3}$ embedded in the $r=0.2$ material keeps $E_F$ about 0.5 eV below $E_c$ at a thickness of 100 nm and approaches the bulk electron density only near 500 nm.

\section{What an activation energy measures}

Since $N_c\propto T^{3/2}$, (\ref{n}) gives, for a level depth and a degeneracy ratio $g$ that do not depend on temperature,
\begin{equation}
\ln\frac{n}{T^{3/2}}=\text{const}-\frac{E_c-E_A}{kT}.
\end{equation}
The slope against $1/T$ yields the depth $E_c-E_A$ of the acceptor and not $E_c-E_F$. The reason is that the offset (\ref{main}) is proportional to $T$. Divided by $kT$ it becomes a constant, which changes the prefactor of $n$ and leaves the slope alone. The numerical solutions at 300 and 400 K give an activation energy of 0.600 eV, while $E_c-E_F$ is 0.649 eV at 300 K.

If the depth varies linearly, $E_c-E_A=D_0-\alpha T$, the term $\alpha T$ likewise contributes a constant $\alpha/k$, and the slope gives $D_0$, the depth extrapolated linearly to $T=0$. A slope taken from the resistivity also contains the factor $T^{3/2}$ and the temperature dependence of the mobility, and both must be removed first. It gives $E_c-E_A$ only while electrons carry the current. For a level well into the lower half of the gap holes dominate, with $p=N_v\,[(1-r)/(gr)]\,e^{-(E_A-E_v)/kT}$, and the slope gives $E_A-E_v$ instead.

The numerical output below lists the main values used here.

\section*{Numbers as computed}
\begin{verbatim}
gap = 3.4 eV; electron mass = 0.2 m_e; hole mass = 1.0 m_e
acceptor level E_A - E_c = -0.6 eV; donor level = -0.03 eV
Z0 = 6, Zm = 10, g = 0.600; donor degeneracy = 2
N_A = 1.00e+17 cm^-3; N_D = 2.00e+16 cm^-3; r = 0.200
T = 300 K; kT = 25.852 meV
(E_F-E_A)/kT: formula -1.8971
  counting, 200 sites: -1.8879; 400 sites: -1.8925
offset E_F-E_A: formula -49.044 meV
  full neutrality: -49.044 meV
  formula in Rydberg units: -3.605 mRy
E_c - E_F = 0.6490 eV
r = 0.01: offset formula -132.00, full -132.00 meV
r = 0.10: offset formula -70.01, full -70.01 meV
r = 0.50: offset formula -13.21, full -13.21 meV
r = 0.90: offset formula 43.60, full 43.60 meV
r = 0.99: offset formula 105.59, full 105.59 meV
ratio at which E_F = E_A: r = 0.6250
N_c = 2.244e+18 cm^-3
n: formula 2.803e+07, full 2.803e+07 cm^-3
p = 1.53e-27 cm^-3; neutral donors = 1.59e+06 cm^-3
assumed mobility = 1000 cm^2/(V s)
resistivity = 2.23e+08 ohm cm
correction at 300 K: formula -4.79e-11 eV
correction at 600 K: formula -28.395 micro-eV
  full neutrality: -28.384 micro-eV
dE_F/d ln N_D: formula 32.315 meV
  full neutrality: 32.315 meV
no donors: E_F-E_A formula -1.3352 eV
  full neutrality: -1.3352 eV
  hole density p0 = 6.19e-06 cm^-3
N_D = 100 p0: (full - formula)/kT = 9.998e-05
N_D = 1.20e+17 cm^-3: E_c-E_F = 0.1293 eV
  n = 1.51e+16, neutral donors = 4.94e+15 cm^-3
activation energy of n/T^1.5, 300 to 400 K = 0.60000 eV
\end{verbatim}
